# Gas Re-emission Versus Surface Diffusion in Film Growth Under an Overhang: a program that tests the result

```python
# RESULT UNDER TEST: film on the hidden underside of an overhang, far from its
# ends, comes from gas re-emission when the surface migration length is short
# and gas collisions inside the cavity are rare.
# Balance on all cavity surfaces: u - lam^2 u'' = g + (1-s) K u
#   u   adsorbate loss rate / outside flux = film thickness / flat-top thickness
#   g   direct flux / outside flux;  K  cosine-law transfer through the gas
#   s   incorporation probability per arrival;  lam  diffusion length per stay
#   H, W, L  cavity height, slot width, lateral depth (lengths in micrometres)
# The lip is held at u = 1, which overestimates supply by surface diffusion.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

H, W, L = 1.0, 1.0, 10.0
HALF = W / 2 + L
s_main, lam = 0.01, 0.020
depths = np.array([2.0, 5.0, 8.0])


def edge_steps(length, uniform):
    if uniform:
        count = int(round(length / uniform))
        return np.full(count, length / count)
    head = 0.002 * 1.2 ** np.arange(18)
    rest = length - 2 * head.sum()
    count = int(np.ceil(rest / 0.05))
    return np.concatenate([head, np.full(count, rest / count), head[::-1]])


def perimeter(slot, uniform=None):
    """Surface strips in order from the right lip round to the left lip."""
    corners = np.array([(slot / 2, H), (HALF, H), (HALF, 0), (-HALF, 0),
                        (-HALF, H), (-slot / 2, H)], float)
    points = []
    for start, end in zip(corners[:-1], corners[1:]):
        length = np.hypot(*(end - start))
        steps = edge_steps(length, uniform)
        along = np.concatenate([[0.0], np.cumsum(steps)[:-1]])
        points.append(start + along[:, None] * (end - start) / length)
    points = np.vstack(points + [corners[-1:]])
    return points[:-1], points[1:]


def distance(p, q):
    return np.hypot(p[..., 0] - q[..., 0], p[..., 1] - q[..., 1])


def exchange(p0, p1, q0, q1):
    """Crossed-string exchange length of two strips (cosine emission)."""
    return 0.5 * np.abs(distance(p0, q1) + distance(p1, q0)
                        - distance(p0, q0) - distance(p1, q1))


def direct_flux(p0, p1, slot):
    left, right = np.array([-slot / 2, H]), np.array([slot / 2, H])
    g = exchange(p0, p1, left, right) / distance(p0, p1)
    g[(p0[:, 1] == H) & (p1[:, 1] == H)] = 0.0  # underside cannot see slot
    return g


def right_underside(p0, p1):
    return (p0[:, 1] == H) & (p1[:, 1] == H) & (p0[:, 0] + p1[:, 0] > 0)


def surface_links(size, length):
    gaps = np.concatenate([[size[0] / 2], (size[1:] + size[:-1]) / 2,
                           [size[-1] / 2]])
    return length ** 2 / gaps


def solve_cavity(s, length, slot=W):
    """Full balance; returns position and u on the right underside."""
    p0, p1 = perimeter(slot)
    size = distance(p0, p1)
    transfer = exchange(p0[:, None], p1[:, None], p0[None], p1[None])
    np.fill_diagonal(transfer, 0.0)
    matrix = np.eye(len(size)) - (1 - s) * transfer / size[:, None]
    rhs = direct_flux(p0, p1, slot)
    if length > 0:
        link = surface_links(size, length)
        i = np.arange(len(size))
        matrix[i, i] += (link[:-1] + link[1:]) / size
        matrix[i[1:], i[:-1]] -= link[1:-1] / size[1:]
        matrix[i[:-1], i[1:]] -= link[1:-1] / size[:-1]
        rhs[0] += link[0] / size[0]
        rhs[-1] += link[-1] / size[-1]
    u = np.linalg.solve(matrix, rhs)
    mask = right_underside(p0, p1)
    return (p0[mask, 0] + p1[mask, 0]) / 2, u[mask]


def at_depth(profile, depth):
    return np.interp(W / 2 + depth, profile[0], profile[1])


def surface_only(length):
    """Fine-grid surface diffusion with no return through the gas."""
    p0, p1 = perimeter(W, uniform=0.002)
    size = distance(p0, p1)
    link = surface_links(size, length)
    band = np.zeros((3, len(size)))
    band[1] = 1 + (link[:-1] + link[1:]) / size
    band[0, 1:] = -link[1:-1] / size[:-1]
    band[2, :-1] = -link[1:-1] / size[1:]
    rhs = direct_flux(p0, p1, W)
    rhs[0] += link[0] / size[0]
    rhs[-1] += link[-1] / size[-1]
    u = solve_banded((1, 1), band, rhs)
    mask = right_underside(p0, p1)
    return (p0[mask, 0] + p1[mask, 0]) / 2, u[mask]


# --- Flight kernel from the three-dimensional cosine law
def kernel(x):
    return H ** 2 / (2 * (x ** 2 + H ** 2) ** 1.5)


def kernel_3d(x):
    return 2 * quad(lambda y: H ** 2 / (np.pi * (x*x + y*y + H*H) ** 2),
                    0, np.inf)[0]


for x in (0.0, 0.7, 3.0):
    assert abs(kernel_3d(x) / kernel(x) - 1) < 1e-6
flight_sq = H ** 2 * (np.arcsinh(L / H) - L / np.hypot(L, H))
flight_num = 2 * quad(lambda x: x ** 2 * kernel_3d(x), 0, L)[0]
assert abs(flight_num / flight_sq - 1) < 1e-5

# --- Diffusion length from an explicit lattice hopping balance
T = 530.0
kT_J = const.k * T
kT = kT_J / const.e
hop_nm = 0.286


def barrier_gap(length_um):
    return 2 * kT * np.log(2 * length_um * 1e3 / hop_nm)


gap = barrier_gap(lam)
loss = np.exp(-gap / kT)       # loss rate / total hop rate
sites = 2000
band = np.full((3, sites), -0.25)
band[1] = loss + 0.5           # sideways hops do not change this coordinate
rhs = np.zeros(sites)
rhs[0] = 0.25
chain = solve_banded((1, 1), band, rhs)
lattice_lam = 300 * hop_nm * 1e-3 / np.log(chain[100] / chain[400])
assert abs(lattice_lam / lam - 1) < 1e-3

# --- Surface-only solutions and their exponential upper bound
lam_inc = lam / np.sqrt(s_main)
surface = {}
for length in (lam, lam_inc):
    surface[length] = surface_only(length)
    x = surface[length][0] - W / 2
    bound = np.exp(-x / length) + np.exp(-(L - x) / length)
    # 0.1 percent in the exponent allows for the finite grid
    assert np.all(np.log(surface[length][1]) <= 0.999 * np.log(bound))
long_surface = at_depth(surface_only(3.0), 5.0)
assert long_surface > 0.05


# --- One-bounce film by separate quadrature
def floor_direct(X):
    r, q = X + W / 2, X - W / 2
    return 0.5 * (r / np.hypot(r, H) - q / np.hypot(q, H))


def one_bounce(X, reach):
    marks = [p for p in (-5, 0, 5, X - 5, X, X + 5) if abs(p) < reach]
    return quad(lambda y: kernel(X - y) * floor_direct(y), -reach, reach,
                points=sorted(set(marks)), limit=500)[0]


tail_ratio = one_bounce(100.0, 1000.0) / (W * H ** 2 / 100.0 ** 3)
assert abs(tail_ratio - 1) < 0.02
bounce_5 = one_bounce(W / 2 + 5.0, HALF)

# --- Full gas transport without surface diffusion
gas = {s: solve_cavity(s, 0.0) for s in (0.01, 0.1, 0.5, 1.0)}
assert np.max(np.abs(gas[1.0][1])) < 1e-12
assert at_depth(gas[0.5], 5.0) > 0.5 * bounce_5


# --- Three-dimensional particle tracing checks the cavity solver
def trace_underside(s, count, rng):
    X = rng.uniform(-W / 2, W / 2, count)
    z = np.full(count, H)
    face = np.ones(count, int)  # 0 floor, 1 top, 2 left, 3 right
    hits = 0
    while len(X):
        q = rng.random(len(X))
        normal = np.sqrt(1 - q)
        side = np.sqrt(q) * np.cos(2 * np.pi * rng.random(len(X)))
        dx = np.where(face < 2, side, np.where(face == 2, normal, -normal))
        dz = np.where(face == 0, normal, np.where(face == 1, -normal, side))
        tx = (np.where(dx > 0, HALF, -HALF) - X) / dx
        tz = (np.where(dz > 0, H, 0.0) - z) / dz
        wall = tx < tz
        X = np.where(wall, np.where(dx > 0, HALF, -HALF), X + dx * tz)
        z = np.where(wall, z + dz * tx, np.where(dz > 0, H, 0.0))
        face = np.where(wall, np.where(dx > 0, 3, 2), np.where(dz > 0, 1, 0))
        depth = np.abs(X) - W / 2
        hits += np.sum((face == 1) & (depth > 4) & (depth < 6))
        keep = ~((face == 1) & (depth < 0)) & (rng.random(len(X)) > s)
        X, z, face = X[keep], z[keep], face[keep]
    return hits * W / (count * 4.0)  # two undersides, 2 um each


traced = trace_underside(0.1, 300000, np.random.default_rng(7))
solved = np.mean(at_depth(gas[0.1], np.linspace(4, 6, 101)))
assert abs(traced / solved - 1) < 0.04  # sampling noise is about one percent

# --- Rough decay estimate: it depends on the flight cut at L and neglects
# direct flux, which is not negligible at 2 um
decay = {}
for s in (0.01, 0.1):
    reach = np.sqrt(flight_sq / (2 * s))
    estimate = np.cosh((L - 8) / reach) / np.cosh((L - 2) / reach)
    actual = at_depth(gas[s], 8.0) / at_depth(gas[s], 2.0)
    assert 0.5 < np.log(actual) / np.log(estimate) < 2
    decay[s] = (reach, estimate, actual)

# --- Both mechanisms together
both = solve_cavity(s_main, lam)
u_gas = at_depth(gas[s_main], depths)
u_both = at_depth(both, depths)
change = u_both[1] / u_gas[1] - 1
assert abs(change) < 2 * lam / W
assert at_depth(surface[lam_inc], 5.0) < 1e-9 * u_both[1]

# --- Aluminium example and neglected effects (rough assumed inputs)
# The coverage counts only intact mobile molecules. Isobutyl groups left by the
# precursor would probably crowd the surface at this temperature and growth
# rate, so low coverage and the linear balance are not established for it.
# Aluminium-bearing fragments could also migrate much farther than lam.
pressure_mTorr, top_nm = 10.0, 100.0
pressure = pressure_mTorr * 1e-3 * const.torr
molar_mass = 198.3             # triisobutylaluminium, g/mol
diameter_nm, hop_barrier, attempt = 0.8, 0.40, 1e13
mass = molar_mass * 1e-3 / const.N_A
flux = pressure / np.sqrt(2 * np.pi * mass * kT_J)
al_density = 2700.0 / 26.98e-3 * const.N_A
rate = s_main * flux / al_density * 1e9 * 60
free_path = kT_J / (np.sqrt(2) * np.pi * (diameter_nm*1e-9)**2 * pressure) * 1e6
mean_path = quad(lambda t: 2 * np.sin(t) * H, 0, np.pi / 2)[0]
collision = mean_path / free_path
collision_film = collision * W / (2 * L)
lip = 0.1
lip_pass = np.hypot(1, lip / W) - lip / W
narrow = at_depth(solve_cavity(s_main, 0.0, W - 2 * top_nm * 1e-3), 5.0)
residence = np.exp((hop_barrier + gap) / kT) / attempt
coverage = flux * residence * (diameter_nm * 1e-9) ** 2
assert collision_film < 0.01 * u_gas[1] and coverage < 0.2

print(f"Height H, slot W, depth L: {H:.1f}, {W:.1f}, {L:.1f} um")
print(f"Temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"Precursor pressure: {pressure_mTorr:.1f} mTorr")
print(f"Precursor molar mass: {molar_mass:.1f} g/mol")
print(f"Incorporation probability s: {s_main:.3f}")
print(f"Diffusion length per stay: {lam*1e3:.1f} nm")
print(f"Length with desorption forbidden: {lam_inc*1e3:.1f} nm")
print(f"Hop distance: {hop_nm:.3f} nm")
print(f"Barrier gap for this length per stay: {gap:.3f} eV")
print(f"Barrier gap for 5 um per stay: {barrier_gap(5.0):.3f} eV")
print(f"Diffusion length from lattice balance: {lattice_lam*1e3:.3f} nm")
print(f"Mean square flight, cut at L: {flight_sq:.4f} um^2")
print(f"Mean square surface step per stay: {2*lam**2:.2e} um^2")
print(f"Flight/surface mean square ratio: {flight_sq/(2*lam**2):.0f}")
print(f"One-bounce tail / formula at X=100 um: {tail_ratio:.4f}")
print(f"One-bounce K g at 5 um depth: {bounce_5:.5f}")
print(f"Direct floor flux at 5 um depth: {floor_direct(W/2+5):.5f}")
print("Underside film / flat-top film, gas only, at 2, 5, 8 um:")
for s in (0.01, 0.1, 0.5, 1.0):
    v = at_depth(gas[s], depths)
    print(f"  s={s:.2f}: {v[0]:.5f}, {v[1]:.5f}, {v[2]:.5f}")
print(f"Tracing, s=0.1, mean over 4-6 um: {traced:.4f}")
print(f"Solver, same mean: {solved:.4f}")
for s in (0.01, 0.1):
    r, e, v = decay[s]
    print(f"s={s:.2f}: gas decay length estimate {r:.2f} um")
    print(f"  film ratio 8 um/2 um: estimate {e:.3f}, solved {v:.3f}")
print("Surface-only film / flat-top film at 5 um:")
print(f"  length {lam*1e3:.0f} nm: {at_depth(surface[lam],5.0):.1e}")
print(f"  length {lam_inc*1e3:.0f} nm: {at_depth(surface[lam_inc],5.0):.1e}")
print(f"  length 3000 nm: {long_surface:.3f}")
print(f"Both mechanisms, film ratio at 5 um: {u_both[1]:.4f}")
print(f"Change at 5 um from adding diffusion: {100*change:.2f} %")
print(f"Flat-top growth rate: {rate:.1f} nm/min")
print(f"Flat-top film: {top_nm:.0f} nm; time: {top_nm/rate*60:.1f} s")
t = top_nm * u_both
print(f"Underside film at 2, 5, 8 um: {t[0]:.1f}, {t[1]:.1f}, {t[2]:.1f} nm")
print(f"Assumed molecular diameter: {diameter_nm:.1f} nm")
print(f"Gas mean free path: {free_path:.0f} um")
print(f"Collision chance on first crossing: {collision:.2e}")
print(f"Mean film ratio if all scattered go up: {collision_film:.1e}")
print(f"Lip {lip*1e3:.0f} nm thick: direct transmission {lip_pass:.3f}")
print(f"Film ratio at 5 um, slot narrowed to 0.8 um: {narrow:.4f}")
print(f"Hop barrier: {hop_barrier:.2f} eV; attempts: {attempt:.0e} /s")
print(f"Intact molecules only, residence time: {residence*1e6:.1f} us; coverage: {coverage:.3f}")
print("checks complete")
```

It prints:

```
Height H, slot W, depth L: 1.0, 1.0, 10.0 um
Temperature: 530 K; kT: 0.04567 eV
Precursor pressure: 10.0 mTorr
Precursor molar mass: 198.3 g/mol
Incorporation probability s: 0.010
Diffusion length per stay: 20.0 nm
Length with desorption forbidden: 200.0 nm
Hop distance: 0.286 nm
Barrier gap for this length per stay: 0.451 eV
Barrier gap for 5 um per stay: 0.956 eV
Diffusion length from lattice balance: 20.000 nm
Mean square flight, cut at L: 2.0032 um^2
Mean square surface step per stay: 8.00e-04 um^2
Flight/surface mean square ratio: 2504
One-bounce tail / formula at X=100 um: 1.0021
One-bounce K g at 5 um depth: 0.00659
Direct floor flux at 5 um depth: 0.00291
Underside film / flat-top film, gas only, at 2, 5, 8 um:
  s=0.01: 0.63910, 0.53873, 0.49488
  s=0.10: 0.20431, 0.08239, 0.04655
  s=0.50: 0.03757, 0.00588, 0.00189
  s=1.00: 0.00000, 0.00000, 0.00000
Tracing, s=0.1, mean over 4-6 um: 0.0842
Solver, same mean: 0.0838
s=0.01: gas decay length estimate 10.01 um
  film ratio 8 um/2 um: estimate 0.763, solved 0.774
s=0.10: gas decay length estimate 3.16 um
  film ratio 8 um/2 um: estimate 0.191, solved 0.228
Surface-only film / flat-top film at 5 um:
  length 20 nm: 3.0e-109
  length 200 nm: 1.4e-11
  length 3000 nm: 0.190
Both mechanisms, film ratio at 5 um: 0.5442
Change at 5 um from adding diffusion: 1.01 %
Flat-top growth rate: 107.9 nm/min
Flat-top film: 100 nm; time: 55.6 s
Underside film at 2, 5, 8 um: 64.6, 54.4, 50.0 nm
Assumed molecular diameter: 0.8 nm
Gas mean free path: 1930 um
Collision chance on first crossing: 1.04e-03
Mean film ratio if all scattered go up: 5.2e-05
Lip 100 nm thick: direct transmission 0.905
Film ratio at 5 um, slot narrowed to 0.8 um: 0.5055
Hop barrier: 0.40 eV; attempts: 1e+13 /s
Intact molecules only, residence time: 12.4 us; coverage: 0.086
checks complete
```
